**Spin-orbit shift of the zincblende valence top: numerical tests**

To first order, spin-orbit coupling \(\lambda\,\mathbf L\cdot\mathbf S\) raises the valence quartet by \(\Delta/3\) and lowers the doublet by \(2\Delta/3\), where \(\Delta=3\lambda/2\) is the split-off energy. With the rough measured input \(\Delta=0.34\) eV for GaAs, the gap changes by about −0.11 eV. The program asserts that a random coupling, averaged over the 24 tetrahedral operations, becomes a multiple of \(\mathbf L\cdot\mathbf S\). For hydrogen 2p it asserts that the Dirac \(j=3/2\) level lies one third of the splitting above the scalar-relativistic level, with the ratio of rise to splitting within 0.001 of 1/3; the printed ratio is 0.3333. A 16-band tight-binding model with round parameters is diagonalized with and without coupling, and its gap falls from 1.4788 to 1.3598 eV. In that model the rise of the valence top differs from one third of the splitting by −0.283 meV, and this deviation grows by a factor of 3.99 when the coupling is doubled. With the sign of the coupling reversed, the doublet is on top and rises by 0.6659 of the splitting.

## Program and output

```python
"""Spin-orbit coupling at the zincblende valence top.

Result under test: a scalar-relativistic p-like triplet (six states with spin)
splits into a quartet at +Delta/3 and a doublet at -2*Delta/3, while the s-like
conduction level stays, so that the direct gap falls by Delta/3 to first order.
Delta  : split-off energy (quartet minus doublet)
lambda : coupling constant in lambda * L.S, with Delta = 3*lambda/2
Energies are in eV, except for the hydrogen check (hartree).
"""
import itertools
import numpy as np
from scipy.constants import fine_structure as alpha
from scipy.integrate import quad
from scipy.spatial.transform import Rotation

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
levi_civita = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi_civita[i, j, k] = np.linalg.det(np.eye(3)[[i, j, k]])
L = -1j * levi_civita            # L[k] in the basis p_x, p_y, p_z
LS = sum(np.kron(L[k], sigma[k] / 2) for k in range(3))

# --- Rough GaAs input and the six-state problem --------------------------
delta_gaas = 0.34                # eV, rough measured size, an input
levels = np.linalg.eigvalsh(2 * delta_gaas / 3 * LS)
assert np.allclose(levels[2:], delta_gaas / 3, atol=1e-12)
assert np.allclose(levels[:2], -2 * delta_gaas / 3, atol=1e-12)

# --- Symmetry: average a random coupling over the tetrahedral group ------
rng = np.random.default_rng(4)
random_coupling = np.zeros((6, 6), dtype=complex)
for k in range(3):
    a = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
    random_coupling += np.kron(a + a.conj().T, sigma[k])
averaged = np.zeros((6, 6), dtype=complex)
n_operations = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) != 1:
            continue             # keeps the product xyz unchanged
        op = np.diag(signs).astype(float) @ np.eye(3)[list(perm)]
        proper = op * np.linalg.det(op)      # spin ignores inversion
        rotvec = Rotation.from_matrix(proper).as_rotvec()
        angle = np.linalg.norm(rotvec)
        axis = rotvec / angle if angle > 1e-12 else np.zeros(3)
        spin_op = (np.cos(angle / 2) * np.eye(2)
                   - 1j * np.sin(angle / 2) * np.tensordot(axis, sigma, 1))
        u = np.kron(op, spin_op)
        averaged += u @ random_coupling @ u.conj().T
        n_operations += 1
averaged /= n_operations
coefficient = np.trace(averaged @ LS).real / np.trace(LS @ LS).real
symmetry_residual = np.abs(averaged - coefficient * LS).max()
assert n_operations == 24
assert abs(coefficient) > 1e-3
assert symmetry_residual < 1e-10
assert np.abs(random_coupling - coefficient * LS).max() > 0.1

# --- Hydrogen 2p: exact Dirac levels against the scalar level ------------


def dirac_energy(n, j_plus_half):
    """Dirac hydrogen energy without the rest energy, in hartree."""
    s = n - j_plus_half + np.sqrt(j_plus_half**2 - alpha**2)
    return (1 / np.sqrt(1 + (alpha / s)**2) - 1) / alpha**2


def mean_2p(f):
    """Expectation value of f(r) in the nonrelativistic 2p state."""
    return quad(lambda r: r**4 * np.exp(-r) / 24 * f(r), 0, np.inf)[0]


e_2p = -1 / 8
mass_velocity = -alpha**2 / 2 * mean_2p(lambda r: (e_2p + 1 / r)**2)
scalar_2p = e_2p + mass_velocity             # the Darwin term vanishes for p
lambda_2p = alpha**2 / 2 * mean_2p(lambda r: 1 / r**3)
dirac_split = dirac_energy(2, 2) - dirac_energy(2, 1)
dirac_rise = dirac_energy(2, 2) - scalar_2p
assert abs(dirac_split / (1.5 * lambda_2p) - 1) < 1e-3   # higher orders in alpha
assert abs(dirac_rise / dirac_split - 1 / 3) < 1e-3

# --- Zincblende tight-binding model with round parameters (eV) -----------
E_S_AN, E_P_AN, E_S_CAT, E_P_CAT = -8.0, 1.0, -3.0, 4.0
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -1.6, 2.2, 3.0, -0.7
DELTA_AN, DELTA_CAT = 0.40, 0.20
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4


def hamiltonian(kvec, strength):
    """16x16 matrix; kvec in 1/(lattice constant), strength scales coupling."""
    hop = np.zeros((4, 4), dtype=complex)
    for d in bonds:
        n = d / np.linalg.norm(d)
        m = np.zeros((4, 4))
        m[0, 0] = V_SS
        m[0, 1:] = V_SP * n
        m[1:, 0] = -V_SP * n
        m[1:, 1:] = (V_PP_SIGMA - V_PP_PI) * np.outer(n, n) + V_PP_PI * np.eye(3)
        hop += np.exp(1j * np.dot(kvec, d)) * m
    h = np.diag([E_S_AN] + [E_P_AN] * 3 + [E_S_CAT] + [E_P_CAT] * 3).astype(complex)
    h[:4, 4:] = hop
    h[4:, :4] = hop.conj().T
    h = np.kron(h, np.eye(2))
    h[2:8, 2:8] += strength * 2 * DELTA_AN / 3 * LS
    h[10:16, 10:16] += strength * 2 * DELTA_CAT / 3 * LS
    return h


gamma = np.zeros(3)
e0, v0 = np.linalg.eigh(hamiltonian(gamma, 0.0))
assert np.ptp(e0[2:8]) < 1e-10               # sixfold valence top
weight_anion = np.sum(np.abs(v0[2:8, 2:8])**2) / 6
weight_cation = np.sum(np.abs(v0[10:16, 2:8])**2) / 6
assert abs(weight_anion + weight_cation - 1) < 1e-10
delta_first = weight_anion * DELTA_AN + weight_cation * DELTA_CAT


def rise_and_split(strength):
    """Rise of the quartet and full splitting, for positive strength."""
    e = np.linalg.eigvalsh(hamiltonian(gamma, strength))
    assert np.ptp(e[4:8]) < 1e-10 and np.ptp(e[2:4]) < 1e-10
    return e[7] - e0[7], e[7] - e[3]


e1 = np.linalg.eigvalsh(hamiltonian(gamma, 1.0))
rise, split = rise_and_split(1.0)
half_rise, half_split = rise_and_split(0.5)
gap_scalar, gap_full = e0[8] - e0[7], e1[8] - e1[7]
conduction_shift = e1[8] - e0[8]
deviation = rise - split / 3
deviation_ratio = deviation / (half_rise - half_split / 3)
assert abs(conduction_shift) < 1e-10
assert abs(split - delta_first) < 1e-3       # second-order mixing remains
assert abs(gap_scalar - gap_full - split / 3) < 1e-3
assert abs(deviation_ratio - 4) < 0.2        # quadratic up to third order

# Reversed sign: the doublet is on top and rises by about two thirds
e_rev = np.linalg.eigvalsh(hamiltonian(gamma, -1.0))
reversed_rise = e_rev[7] - e0[7]
reversed_split = e_rev[7] - e_rev[5]
assert np.ptp(e_rev[6:8]) < 1e-10 and np.ptp(e_rev[2:6]) < 1e-10
assert abs(reversed_rise / reversed_split - 2 / 3) < 5e-3

# Band edges along the lines from Gamma to X, L and K
valence, conduction = [], []
for end in ([2, 0, 0], [1, 1, 1], [1.5, 1.5, 0]):
    for t in np.linspace(0.01, 1, 100):
        e = np.linalg.eigvalsh(hamiltonian(t * np.pi * np.array(end), 1.0))
        valence.append(e[7])
        conduction.append(e[8])
assert max(valence) < e1[7] + 1e-3           # allows tiny k-linear terms
assert min(conduction) > e1[8]

print("GAAS, FIRST-ORDER RULE")
print(f"split-off energy, rough measured input: {delta_gaas:.2f} eV")
print(f"shift of quartet (valence top): {levels[-1]:+.3f} eV")
print(f"shift of doublet (split-off level): {levels[0]:+.3f} eV")
print(f"sum of the six shifts: {abs(levels.sum()):.3f} eV")
print(f"change of the gap: {-levels[-1]:+.3f} eV")
print("SYMMETRY TEST")
print(f"operations averaged: {n_operations}")
print(f"largest departure from L.S form: {symmetry_residual:.0e}")
print("HYDROGEN 2p")
print(f"lambda by quadrature: {lambda_2p:.4e} hartree")
print(f"3/2 lambda: {1.5 * lambda_2p:.4e} hartree")
print(f"Dirac splitting: {dirac_split:.4e} hartree")
print(f"Dirac j=3/2 level above scalar level: {dirac_rise:.4e} hartree")
print(f"rise / splitting: {dirac_rise / dirac_split:.4f}")
print("ZINCBLENDE MODEL, ROUND PARAMETERS")
print(f"s and p levels, anion: {E_S_AN:.1f}, {E_P_AN:.1f} eV")
print(f"s and p levels, cation: {E_S_CAT:.1f}, {E_P_CAT:.1f} eV")
print(f"V_ss, V_sp: {V_SS:.1f}, {V_SP:.1f} eV")
print(f"V_pp sigma, V_pp pi: {V_PP_SIGMA:.1f}, {V_PP_PI:.1f} eV")
print(f"atomic splittings, anion and cation: {DELTA_AN:.2f}, {DELTA_CAT:.2f} eV")
print(f"valence-top weights, anion and cation: "
      f"{weight_anion:.4f}, {weight_cation:.4f}")
print(f"weighted (first-order) splitting: {delta_first:.4f} eV")
print(f"splitting by diagonalization: {split:.4f} eV")
print(f"gap without coupling: {gap_scalar:.4f} eV")
print(f"gap with coupling: {gap_full:.4f} eV")
print(f"rise of valence top: {rise:.4f} eV")
print(f"one third of splitting: {split / 3:.4f} eV")
print(f"shift of conduction level: {abs(conduction_shift):.4f} eV")
print(f"rise minus one third of splitting: {1000 * deviation:.3f} meV")
print(f"that deviation, full / half coupling: {deviation_ratio:.2f}")
print(f"reversed sign, rise / splitting: {reversed_rise / reversed_split:.4f}")
print("tests ok")
```

It prints:

```
GAAS, FIRST-ORDER RULE
split-off energy, rough measured input: 0.34 eV
shift of quartet (valence top): +0.113 eV
shift of doublet (split-off level): -0.227 eV
sum of the six shifts: 0.000 eV
change of the gap: -0.113 eV
SYMMETRY TEST
operations averaged: 24
largest departure from L.S form: 2e-16
HYDROGEN 2p
lambda by quadrature: 1.1094e-06 hartree
3/2 lambda: 1.6641e-06 hartree
Dirac splitting: 1.6642e-06 hartree
Dirac j=3/2 level above scalar level: 5.5470e-07 hartree
rise / splitting: 0.3333
ZINCBLENDE MODEL, ROUND PARAMETERS
s and p levels, anion: -8.0, 1.0 eV
s and p levels, cation: -3.0, 4.0 eV
V_ss, V_sp: -1.6, 2.2 eV
V_pp sigma, V_pp pi: 3.0, -0.7 eV
atomic splittings, anion and cation: 0.40, 0.20 eV
valence-top weights, anion and cation: 0.7876, 0.2124
weighted (first-order) splitting: 0.3575 eV
splitting by diagonalization: 0.3579 eV
gap without coupling: 1.4788 eV
gap with coupling: 1.3598 eV
rise of valence top: 0.1190 eV
one third of splitting: 0.1193 eV
shift of conduction level: 0.0000 eV
rise minus one third of splitting: -0.283 meV
that deviation, full / half coupling: 3.99
reversed sign, rise / splitting: 0.6659
tests ok
```
